**Uniform initial deposition in a partial-sphere cavity**

The program tests $\Gamma/\Gamma_0=f/[f+s(1-f)]$ for a spherical cavity fed through its flat circular mouth. Here $\Gamma$ is the wall flux, $\Gamma_0$ the cosine-distributed feed flux, $s$ the constant sticking probability and $f=(R-c)/(2R)$ the ratio of mouth area to wall area, for sphere radius $R$ and mouth height $c$. It asserts the exchange kernel on a sphere, the direct flux by quadrature over the flat mouth, and the wall fluxes, escape probability and mean path by ray tracing in a deep and a shallow cavity. It also asserts that a forward-peaked feed, isotropic re-emission and a lip at the mouth (with full sticking) each make the flux non-uniform. For the TiN example with $f=0.1$ and $s=0.001$, the output gives a cavity growth rate of 9.99 nm/min against 10.08 nm/min on the flat field. The remaining lines size gas collisions, transit time, HCl release, NH$_3$ depletion and film growth at the mouth. At $s=0.001$ the lip still makes the flux slightly non-uniform, but by an amount about as large as the sampling noise of this run, which therefore cannot resolve it.

## Numerical verification

```python
# Result under test: a spherical cavity (radius R, part z < c) fed through its
# flat circular mouth z = c by a uniform cosine flux G0 receives the same flux
#     G = G0 * f / (f + s*(1-f)),   f = (R-c)/(2R) = mouth area / wall area,
# at every wall point, for constant sticking probability s, cosine re-emission
# and collisionless flight. Film growth rate = s*G/(film number density).
# Lengths in the geometry functions are in units of R.
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(12345)
BANDS = 6  # wall bands of equal height, hence equal area


def unit_vectors(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def direct_flux(c, z, power=1):
    """Flux/G0 at wall height z from a cos^power feed, by mouth quadrature."""
    a = np.sqrt(1 - c * c)
    x, w = np.polynomial.legendre.leggauss(120)
    r = (a * (x + 1) / 2)[:, None]
    weight = (a * w / 2)[:, None] * r * 2 * np.pi / 240
    phi = (np.arange(240) + 0.5)[None, :] * 2 * np.pi / 240
    px = np.sqrt(max(1 - z * z, 0.0))
    dx, dy, dz = r * np.cos(phi) - px, r * np.sin(phi), c - z
    dist = np.sqrt(dx**2 + dy**2 + dz**2)
    cos_mouth = dz / dist
    cos_wall = -(px * dx + z * dz) / dist
    kernel = (power + 1) / (2 * np.pi) * cos_mouth**power * cos_wall / dist**2
    return np.sum(weight * kernel)


def trace(c, lip=0.0, count=400000, cosine=True):
    """Follow molecules without sticking; tally wall hits by hit number.
    lip: height of a straight cylindrical collar standing on the mouth.
    Returns flux/G0 [hit number, band], escapes [hit number], mean path."""
    a2, top = 1 - c * c, c + lip
    r = np.sqrt(a2 * rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    pos = np.column_stack([r * np.cos(phi), r * np.sin(phi),
                           np.full(count, top)])
    d = unit_vectors(count) + np.array([0.0, 0.0, -1.0])
    d /= np.linalg.norm(d, axis=1)[:, None]
    in_lip = np.ones(count, dtype=bool)
    hits, escapes, path = [], [], 0.0
    while len(pos):
        x, y, z = pos.T
        dx, dy, dz = d.T
        up = dz > 0
        b = x * dx + y * dy + z * dz
        rho2 = x * x + y * y
        to_sphere = -b + np.sqrt(np.maximum(b * b - (rho2 + z * z - 1), 0))
        q = dx * dx + dy * dy + 1e-300
        bxy = x * dx + y * dy
        root = np.sqrt(np.maximum(bxy * bxy - q * (rho2 - a2), 0))
        to_cylinder = (root - bxy) / q
        z_cylinder = z + dz * to_cylinder
        to_plane = (c - z) / dz
        cross2 = (x + dx * to_plane)**2 + (y + dy * to_plane)**2
        leaving = up & (in_lip | (cross2 < a2))
        out = leaving & (z_cylinder >= top)
        on_lip = (leaving & ~out) | (~up & in_lip & (z_cylinder > c))
        length = np.where(out, (top - z) / dz,
                          np.where(on_lip, to_cylinder, to_sphere))
        path += length.sum()
        escapes.append(out.sum())
        keep = ~out
        pos = (pos + d * length[:, None])[keep]
        in_lip = on_lip[keep]
        band = np.floor((pos[:, 2] + 1) / (1 + c) * BANDS).astype(int)
        band = np.clip(band, 0, BANDS - 1)
        hits.append(np.bincount(band[~in_lip], minlength=BANDS))
        normal = -pos
        normal[in_lip, 2] = 0.0
        normal[in_lip] /= np.sqrt(a2)
        v = unit_vectors(len(pos))
        if cosine:
            d = v + normal
            d /= np.linalg.norm(d, axis=1)[:, None]
        else:  # isotropic into the half space above the wall
            d = v * np.sign(np.sum(v * normal, axis=1))[:, None]
    area_ratio = a2 / (2 * (1 + c) / BANDS)
    return (np.array(hits) / count * area_ratio,
            np.array(escapes) / count, path / count)


def with_sticking(tally, s):
    return (1.0 - s)**np.arange(len(tally)) @ tally


def flux_ratio(f, s):
    return f / (f + s * (1 - f))


def spread(values):
    return (values.max() - values.min()) / values.mean()


# Exchange kernel between two elements of a sphere, from its definition
p, q = unit_vectors(1000), unit_vectors(1000)
sep = q - p
dist = np.linalg.norm(sep, axis=1)
cos_p = -np.sum(p * sep, axis=1) / dist
cos_q = np.sum(q * sep, axis=1) / dist
pair = cos_p * cos_q / (np.pi * dist**2)
assert np.allclose(pair * 4 * np.pi, 1, rtol=1e-8)

# Direct flux through the flat disc, deep and shallow cavities
for c_test in (0.8, 0.0, -0.4):
    for part in (0.0, 0.4, 0.8):
        z_test = -1 + part * (1 + c_test)
        assert abs(direct_flux(c_test, z_test) - (1 - c_test) / 2) < 1e-8

# Example input (rough typical values for low-pressure thermal TiN deposition)
R_nm, c_nm = 250.0, 200.0
T, p_ti, p_nh3, p_total = 900.0, 0.01, 0.05, 0.10  # K, Torr, Torr, Torr
s0, film_nm = 1e-3, 10.0
density, diameter_nm = 5.2, 0.5  # g/cm3, collision diameter
mass_ti, mass_n, mass_cl, mass_h = 47.867, 14.007, 35.45, 1.008  # u
c = c_nm / R_nm
a_nm = np.sqrt(R_nm**2 - c_nm**2)
f = (1 - c) / 2

# Full transport by ray tracing; tolerances are at least five standard errors
deep, deep_escape, deep_path = trace(c)
shallow, shallow_escape, shallow_path = trace(-0.4)
for c_t, tally, esc, path in ((c, deep, deep_escape, deep_path),
                              (-0.4, shallow, shallow_escape, shallow_path)):
    f_t = (1 - c_t) / 2
    for s in (s0, 0.1, 0.5, 1.0):
        ratio = with_sticking(tally, s) / flux_ratio(f_t, s)
        assert np.max(np.abs(ratio - 1)) < 0.02
        escape_law = f_t * (1 - s) / (f_t + s * (1 - f_t))
        assert abs(with_sticking(esc, s) - escape_law) < 0.005
    volume = np.pi * (1 + c_t)**2 * (2 - c_t) / 3
    path_law = 4 * volume / (np.pi * (1 - c_t**2))
    assert abs(path / path_law - 1) < 0.02
for k in range(4):
    assert np.max(np.abs(deep[k] / (f * (1 - f)**k) - 1)) < 0.025

# A molecule converted at an earlier hit continues as non-sticking product
converted = 1 - (1 - s0)**np.arange(len(deep))
product_hits = converted @ deep
g0 = flux_ratio(f, s0)
assert np.max(np.abs(product_hits / (1 - g0) - 1)) < 0.03

# Conditions that matter: feed law, re-emission law, flat mouth without lip
peaked_bottom = direct_flux(c, -1.0, 3)
peaked_waist = direct_flux(c, 0.0, 3)
assert peaked_bottom / peaked_waist > 1.2
isotropic = with_sticking(trace(c, count=200000, cosine=False)[0], 0.1)
assert spread(isotropic) > 0.03

# Feed flux and growth
m = (mass_ti + 4 * mass_cl) * sc.atomic_mass
m_nh3 = (mass_n + 3 * mass_h) * sc.atomic_mass
kT = sc.k * T
feed = p_ti * sc.torr / np.sqrt(2 * np.pi * m * kT)
v_scale = np.sqrt(kT / m)
one_way = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(p_ti * sc.torr / kT * v_scale * one_way / feed - 1) < 1e-8
n_film = density * 1e3 / ((mass_ti + mass_n) * sc.atomic_mass)
field_rate = s0 * feed / n_film * 1e9 * 60
cavity_rate = field_rate * g0
time_min = film_nm / cavity_rate
field_film = field_rate * time_min

# Neglected effects
path_nm = 4 * (1 + c)**2 * (2 - c) / (3 * (1 - c * c)) * R_nm
free_path_nm = kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2
                     * p_total * sc.torr) * 1e9
mean_speed = np.sqrt(8 * kT / (np.pi * m))
transit_ns = path_nm / mean_speed
feed_nh3 = p_nh3 * sc.torr / np.sqrt(2 * np.pi * m_nh3 * kT)
nh3_loss = 4 / 3 * (1 - g0) * feed / feed_nh3
lipped = trace(c, lip=field_film / R_nm)[0]
assert np.max(np.abs(with_sticking(lipped, 0.0) - 1)) < 0.02
lip_full = with_sticking(lipped, 1.0)
assert spread(lip_full) > 0.03
lip_deficit = (1 - (1 - s0)**np.arange(len(lipped))) @ lipped
narrow = (a_nm - film_nm) / (R_nm - film_nm)
f_after = (1 - np.sqrt(1 - narrow**2)) / 2

print(f"Sphere radius R = {R_nm:.0f} nm, mouth height c = {c_nm:.0f} nm")
print(f"Mouth radius a = {a_nm:.0f} nm, cavity depth = {R_nm + c_nm:.0f} nm")
print(f"Mouth-to-wall area ratio f = {f:.3f}")
print(f"Temperature = {T:.0f} K, sticking probability s = {s0:.3f}")
print(f"Pressures TiCl4, NH3, total = {p_ti}, {p_nh3}, {p_total} Torr")
print(f"Film density = {density} g/cm3, collision diameter = {diameter_nm} nm")
print("Direct flux/G0 by mouth quadrature (deep cavity):")
for part in (0.0, 0.4, 0.8):
    z = -1 + part * (1 + c)
    print(f"  wall height z = {z * R_nm:6.1f} nm: {direct_flux(c, z):.8f}")
print("Flux/G0: formula; lowest and highest of 6 ray-traced wall bands")
for label, tally, f_t in (("deep", deep, f), ("shallow", shallow, 0.7)):
    for s in (s0, 0.1, 1.0):
        g = with_sticking(tally, s)
        print(f"  {label} f={f_t:.1f} s={s:.3f}: {flux_ratio(f_t, s):.4f};"
              f" {g.min():.4f} {g.max():.4f}")
print("Flux/G0 by earlier wall hits k, s -> 0: formula; ray-traced mean")
for k in range(4):
    print(f"  k={k}: {f * (1 - f)**k:.4f}; {deep[k].mean():.4f}")
print(f"Escape probability at s=0.1: formula {f * 0.9 / (f + 0.1 * (1 - f)):.4f}"
      f", ray-traced {with_sticking(deep_escape, 0.1):.4f}")
print(f"TiCl4 feed flux G0 = {feed * 1e-4:.3e} per cm2 per s")
print(f"TiN formula units in film = {n_film * 1e-6:.3e} per cm3")
print(f"Growth rate on flat field = {field_rate:.3f} nm/min")
print(f"Growth rate in cavity = {cavity_rate:.3f} nm/min")
print(f"Time for {film_nm:.0f} nm in cavity = {time_min:.3f} min")
print(f"Field film after this time = {field_film:.3f} nm")
print(f"Cos^3 feed, s=1: flux/G0 bottom {peaked_bottom:.4f},"
      f" waist (z=0) {peaked_waist:.4f}")
print(f"Isotropic re-emission, s=0.1: flux/G0 lowest band {isotropic[0]:.4f},"
      f" rim band {isotropic[-1]:.4f}")
print(f"Mean path in cavity (s -> 0): formula {path_nm:.0f} nm,"
      f" ray-traced {deep_path * R_nm:.0f} nm")
print(f"Mean free path (equal molecules) = {free_path_nm * 1e-3:.0f} um")
print(f"Collisions per visit (equal molecules) = {path_nm / free_path_nm:.2e}")
print(f"Mean speed = {mean_speed:.0f} m/s, mean transit = {transit_ns:.1f} ns")
print(f"HCl wall flux / TiCl4 wall flux = {4 * (1 - g0) / g0:.4f}")
print(f"NH3 depletion in cavity = {100 * nh3_loss:.3f} %")
print(f"Lip of {field_film:.2f} nm, s=1: flux/G0 lowest band {lip_full[0]:.4f},"
      f" rim band {lip_full[-1]:.4f}")
print(f"Band spread (max-min)/mean, s=1: lip {100 * spread(lip_full):.1f} %,"
      f" no lip (noise) {100 * spread(with_sticking(deep, 1.0)):.1f} %")
print(f"Band range of 1-G/G0, s={s0}: lip {np.ptp(lip_deficit):.1e},"
      f" no lip (noise) {np.ptp(product_hits):.1e}")
print(f"Narrowed mouth: f = {f_after:.4f},"
      f" G/G0 {g0:.5f} -> {flux_ratio(f_after, s0):.5f}")
print("all assertions hold")
```

Running it gives:

```
Sphere radius R = 250 nm, mouth height c = 200 nm
Mouth radius a = 150 nm, cavity depth = 450 nm
Mouth-to-wall area ratio f = 0.100
Temperature = 900 K, sticking probability s = 0.001
Pressures TiCl4, NH3, total = 0.01, 0.05, 0.1 Torr
Film density = 5.2 g/cm3, collision diameter = 0.5 nm
Direct flux/G0 by mouth quadrature (deep cavity):
  wall height z = -250.0 nm: 0.10000000
  wall height z =  -70.0 nm: 0.10000000
  wall height z =  110.0 nm: 0.10000000
Flux/G0: formula; lowest and highest of 6 ray-traced wall bands
  deep f=0.1 s=0.001: 0.9911; 0.9899 0.9936
  deep f=0.1 s=0.100: 0.5263; 0.5254 0.5274
  deep f=0.1 s=1.000: 0.1000; 0.0996 0.1007
  shallow f=0.7 s=0.001: 0.9996; 0.9949 1.0041
  shallow f=0.7 s=0.100: 0.9589; 0.9547 0.9633
  shallow f=0.7 s=1.000: 0.7000; 0.6973 0.7028
Flux/G0 by earlier wall hits k, s -> 0: formula; ray-traced mean
  k=0: 0.1000; 0.1000
  k=1: 0.0900; 0.0900
  k=2: 0.0810; 0.0810
  k=3: 0.0729; 0.0730
Escape probability at s=0.1: formula 0.4737, ray-traced 0.4734
TiCl4 feed flux G0 = 8.502e+17 per cm2 per s
TiN formula units in film = 5.061e+22 per cm3
Growth rate on flat field = 10.079 nm/min
Growth rate in cavity = 9.990 nm/min
Time for 10 nm in cavity = 1.001 min
Field film after this time = 10.090 nm
Cos^3 feed, s=1: flux/G0 bottom 0.1900, waist (z=0) 0.0900
Isotropic re-emission, s=0.1: flux/G0 lowest band 0.6018, rim band 0.5449
Mean path in cavity (s -> 0): formula 3600 nm, ray-traced 3604 nm
Mean free path (equal molecules) = 839 um
Collisions per visit (equal molecules) = 4.29e-03
Mean speed = 317 m/s, mean transit = 11.4 ns
HCl wall flux / TiCl4 wall flux = 0.0360
NH3 depletion in cavity = 0.071 %
Lip of 10.09 nm, s=1: flux/G0 lowest band 0.0956, rim band 0.0887
Band spread (max-min)/mean, s=1: lip 7.9 %, no lip (noise) 1.1 %
Band range of 1-G/G0, s=0.001: lip 4.4e-05, no lip (noise) 4.5e-05
Narrowed mouth: f = 0.0939, G/G0 0.99108 -> 0.99044
all assertions hold
```
